**Released-film vibrations from relaxed and frozen prestress**

The program computes bending frequencies from $K_Tv=\omega^2Mv$, where $K_T$ is the energy Hessian at the relaxed state, $M$ the mass matrix, $v$ a mode and $\omega$ its angular frequency. The film has stress-free strain $e_0$ relative to its wafer, and the frozen calculation keeps the wafer stress in the undeformed shape. Assertions compare the energy derivatives with finite differences, and the bridge frequencies with roots of the beam differential equation. For the 20 and 32 µm bridges, they also compare the lowest frequency with nonlinear time integration. Further assertions cover edge relaxation in a two-dimensional film, the critical lengths, the buckled height and force, the change of slope at onset, and the force-free cantilever. For InP bridges along [100] with rough material data, frozen stress lowers the 12 µm frequency by 11.2% and falsely predicts buckling at 20 µm. The 32 µm bridge does buckle, and its relaxed state vibrates at 1.224 MHz. The output also shows that undercut or modest heating shifts the 20 µm frequency by more than 20%.

## Numerical check

```python
"""
Vibrations of a released, prestressed film: relax first, then linearize.

Result under test: small vibrations obey K_T v = omega^2 M v, where K_T is
the Hessian of the elastic energy at the RELAXED equilibrium. The frozen
calculation instead uses the wafer stress in the undeformed shape.
Symbols: e0 stress-free in-plane strain (positive gives compression),
E Young modulus along the bridge, M_b biaxial modulus, h thickness,
b width, L length, u axial and w transverse displacement, N axial force.
Internal units: um, us, pg; hence force nN, stress kPa, frequency MHz.
Negative signed frequencies stand for imaginary ones (growing motion).
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

pi = np.pi

# Rough InP data and chosen device dimensions
C11, C12, C44 = 101e6, 56e6, 46e6       # kPa
density = 4.8                           # pg/um^3
expansion = 4.6e-6                      # 1/K
h, b, e0 = 0.25, 1.0, 4e-4
area, inertia = b*h, b*h**3/12

stiff3d = np.diag([C11]*3 + [C44]*3).astype(float)
stiff3d[:3, :3] += C12*(np.ones((3, 3)) - np.eye(3))
compliance = np.linalg.inv(stiff3d)
E = 1/compliance[0, 0]
nu = -compliance[0, 1]/compliance[0, 0]
plane_stiffness = np.array([[C11-C12**2/C11, C12-C12**2/C11, 0],
                            [C12-C12**2/C11, C11-C12**2/C11, 0],
                            [0, 0, C44]])
M_b = (plane_stiffness @ np.array([1.0, 1.0, 0.0]))[0]
assert abs(M_b*(1-nu)/E - 1) < 1e-12
# Uniaxial pull along [110], straight from the definition of strain
pull = np.array([0.5, 0.5, 0, 0, 0, 0.5])
E110 = 1/(pull @ compliance @ pull)
EA, EI = E*area, E*inertia


def film_2d(length, nx, ny=8):
    """Clamped-end film with unit stress-free strain: relative mean
    axial stress, and transverse stress at the centre relative to wafer."""
    dx, dy = length/nx, b/ny
    sx, sy = np.array([-1, 1, 1, -1]), np.array([-1, -1, 1, 1])
    ke, fe, bmean = np.zeros((8, 8)), np.zeros(8), np.zeros((3, 8))
    misfit = np.array([1.0, 1.0, 0.0])
    for r in (-1/np.sqrt(3), 1/np.sqrt(3)):
        for s in (-1/np.sqrt(3), 1/np.sqrt(3)):
            gx = sx*(1+sy*s)/(2*dx)
            gy = sy*(1+sx*r)/(2*dy)
            bm = np.zeros((3, 8))
            bm[0, ::2], bm[1, 1::2] = gx, gy
            bm[2, ::2], bm[2, 1::2] = gy, gx
            ke += bm.T @ plane_stiffness @ bm*dx*dy/4
            fe += bm.T @ plane_stiffness @ misfit*dx*dy/4
            bmean += bm/4
    i, j = np.meshgrid(np.arange(nx), np.arange(ny), indexing="ij")
    first = (i*(ny+1)+j).ravel()
    nodes = np.stack([first, first+ny+1, first+ny+2, first+1], axis=1)
    dofs = np.stack([2*nodes, 2*nodes+1], axis=2).reshape(-1, 8)
    size = 2*(nx+1)*(ny+1)
    rows, cols = np.repeat(dofs, 8, axis=1), np.tile(dofs, (1, 8))
    matrix = coo_matrix((np.tile(ke.ravel(), len(dofs)),
                         (rows.ravel(), cols.ravel())),
                        shape=(size, size)).tocsr()
    force = np.zeros(size)
    np.add.at(force, dofs.ravel(), np.tile(fe, len(dofs)))
    free = np.arange(2*(ny+1), size-2*(ny+1))
    disp = np.zeros(size)
    disp[free] = spsolve(matrix[free][:, free].tocsc(), force[free])
    stress = (disp[dofs] @ bmean.T - misfit) @ plane_stiffness
    centre = (nx//2)*ny + ny//2
    return -stress[:, 0].mean()/E, -stress[centre, 1]/M_b


class Beam:
    def __init__(self, length, free_end=False, elements=40):
        self.length, self.n = length, elements
        self.l = l = length/elements
        self.G = np.array([[36, 3*l, -36, 3*l],
                           [3*l, 4*l*l, -3*l, -l*l],
                           [-36, -3*l, 36, -3*l],
                           [3*l, -l*l, -3*l, 4*l*l]])/(30*l)
        self.B = np.array([[12, 6*l, -12, 6*l],
                           [6*l, 4*l*l, -6*l, 2*l*l],
                           [-12, -6*l, 12, -6*l],
                           [6*l, 2*l*l, -6*l, 4*l*l]])/l**3
        mw = np.array([[156, 22*l, 54, -13*l],
                       [22*l, 4*l*l, 13*l, -3*l*l],
                       [54, 13*l, 156, -22*l],
                       [-13*l, -3*l*l, -22*l, 4*l*l]])*l/420
        self.size = 3*(elements+1)
        last = self.size if free_end else self.size-3
        self.free = np.arange(3, last)
        self.axial = self.free[self.free % 3 == 0]
        self.bend = self.free[self.free % 3 != 0]
        self.mass = np.zeros((self.size, self.size))
        for k in range(elements):
            iu, iw = self.indices(k)
            self.mass[np.ix_(iw, iw)] += density*area*mw
            self.mass[np.ix_(iu, iu)] += (density*area*l/6
                                         * np.array([[2, 1], [1, 2]]))

    @staticmethod
    def indices(k):
        return ([3*k, 3*k+3], [3*k+1, 3*k+2, 3*k+4, 3*k+5])

    def evaluate(self, q, misfit):
        """Energy, gradient, Hessian and element axial forces."""
        energy, grad = 0.0, np.zeros(self.size)
        hess, forces = np.zeros((self.size, self.size)), []
        for k in range(self.n):
            iu, iw = self.indices(k)
            w = q[iw]
            gw = self.G @ w
            strain = (q[iu[1]]-q[iu[0]])/self.l + w @ gw/(2*self.l) - misfit
            slope = np.concatenate([[-1/self.l, 1/self.l], gw/self.l])
            idx = iu + iw
            energy += 0.5*EA*self.l*strain**2 + 0.5*EI*w @ self.B @ w
            grad[idx] += EA*self.l*strain*slope
            grad[iw] += EI*self.B @ w
            hess[np.ix_(idx, idx)] += EA*self.l*np.outer(slope, slope)
            hess[np.ix_(iw, iw)] += EA*strain*self.G + EI*self.B
            forces.append(EA*strain)
        return energy, grad, hess, np.array(forces)

    def modes(self, hess):
        """Signed frequencies with axial motion following statically."""
        u, w = self.axial, self.bend
        cross = hess[np.ix_(u, w)]
        k = (hess[np.ix_(w, w)]
             - cross.T @ np.linalg.solve(hess[np.ix_(u, u)], cross))
        values, vectors = eigh((k+k.T)/2, self.mass[np.ix_(w, w)])
        return np.sign(values)*np.sqrt(abs(values))/(2*pi), vectors

    def frozen(self, force):
        """Undeformed shape carrying a prescribed axial force."""
        hess = self.evaluate(np.zeros(self.size), -force/EA)[2]
        return self.modes(hess)[0]

    def relax(self, misfit):
        """Static state sought by energy descent; returns q and number of
        steps. Its stability is tested in released()."""
        q = np.zeros(self.size)
        _, g, H, _ = self.evaluate(q, misfit)
        u = self.axial
        q[u] -= np.linalg.solve(H[np.ix_(u, u)], g[u])
        f, vectors = self.modes(self.evaluate(q, misfit)[2])
        if f[0] > 0:
            return q, 0
        mode = np.zeros(self.size)
        mode[self.bend] = vectors[:, 0]
        q = q + h*mode/np.max(abs(mode[1::3]))
        free = self.free
        for step in range(300):
            energy, g, H, _ = self.evaluate(q, misfit)
            if np.max(abs(g[free])) < 1e-10*EA*misfit:
                return q, step
            lam, vec = eigh(H[np.ix_(free, free)])
            move = np.zeros(self.size)
            move[free] = -vec @ ((vec.T @ g[free])/abs(lam))
            scale = 1.0
            while (self.evaluate(q+scale*move, misfit)[0]
                   > energy + 1e-12*abs(energy)) and scale > 1e-8:
                scale /= 2
            q = q + scale*move
        raise RuntimeError("static relaxation did not converge")

    def released(self, misfit):
        q, steps = self.relax(misfit)
        _, g, H, forces = self.evaluate(q, misfit)
        f = self.modes(H)[0]
        assert f[0] > 0 and np.max(abs(g[self.free])) < 1e-8*EA*misfit
        return f, q, forces, steps, H


def critical_strain(length):
    return pi**2*h**2/(3*length**2)


def to_mhz(omega_scaled, length):
    return omega_scaled*h*np.sqrt(E/(12*density))/(2*pi*length**2)


gauss_x, gauss_w = np.polynomial.legendre.leggauss(60)
gauss_x, gauss_w = (gauss_x+1)/2, gauss_w/2


def differential_roots(load_ratio, rise=0.0, count=2):
    """Scaled frequencies from the boundary determinant of the beam
    differential equation; rise is the buckled midpoint height / h."""
    P = 4*pi**2*load_ratio

    def determinant(om):
        root = np.sqrt(P*P/4+om*om)
        s, t = np.sqrt(root+P/2), np.sqrt(root-P/2)
        m = np.array([[0, 1, 0, 1], [s, 0, t, 0],
                      [np.sin(s), np.cos(s), np.sinh(t), np.cosh(t)],
                      [s*np.cos(s), -s*np.sin(s),
                       t*np.cosh(t), t*np.sinh(t)]])
        if rise == 0:
            return np.linalg.det(m)
        x = gauss_x
        slopes = np.array([s*np.cos(s*x), -s*np.sin(s*x), t*np.cosh(t*x),
                           t*np.sinh(t*x), -2*pi*np.sin(2*pi*x)])
        overlap = slopes @ (gauss_w*np.sin(2*pi*x))
        full = np.zeros((5, 5))
        full[:4, :4], full[:4, 4] = m, [1, 0, 1, 0]
        full[4] = 24*pi**3*rise**2*overlap
        full[4, 4] += om**2
        return np.linalg.det(full)

    found, om = [], 0.5
    old = determinant(om)
    while len(found) < count and om < 300:
        new = determinant(om+0.5)
        if old*new < 0:
            found.append(brentq(determinant, om, om+0.5))
        om, old = om+0.5, new
    return np.array(found)


def time_domain_frequency(length, rise, guess):
    """Nonlinear motion in a cosine basis, frequency from crossings."""
    n = np.array([1, 3, 5, 7])[:, None]
    lo, hi, x = (n-1)*pi, (n+1)*pi, gauss_x
    shape = np.cos(lo*x)-np.cos(hi*x)
    slope = -lo*np.sin(lo*x)+hi*np.sin(hi*x)
    curve = -lo**2*np.cos(lo*x)+hi**2*np.cos(hi*x)
    mass = (shape*gauss_w) @ shape.T
    G = (slope*gauss_w) @ slope.T
    B = (curve*gauss_w) @ curve.T
    inverse = np.linalg.inv(mass)
    stretch = 12*length**2/h**2
    rest = np.array([rise/(2*length), 0, 0, 0])
    start = np.concatenate([rest, np.zeros(4)])
    start[0] += 1e-3*h/length

    def motion(_, y):
        q = y[:4]
        gq = G @ q
        acc = -inverse @ (B @ q + stretch*(0.5*q @ gq-e0)*gq)
        return np.concatenate([y[4:], acc])

    period = 2*pi/guess
    times = np.linspace(0, 10*period, 4001)
    run = solve_ivp(motion, (0, times[-1]), start, method="DOP853",
                    t_eval=times, rtol=1e-8, atol=1e-12)
    assert run.success
    y = run.y[0]-rest[0]
    k = np.where(y[:-1]*y[1:] < 0)[0]
    cross = times[k]-y[k]*(times[k+1]-times[k])/(y[k+1]-y[k])
    return pi*(len(cross)-1)/(cross[-1]-cross[0])


def show(f):
    return ("i*" if f < 0 else "") + f"{abs(f):.4f}"


# Energy derivatives against finite differences on a bent random state
rng = np.random.default_rng(2)
trial = Beam(20.0)
q = np.zeros(trial.size)
d = np.zeros(trial.size)
for vector in (q, d):
    vector[trial.axial] = 1e-3*rng.standard_normal(len(trial.axial))
    vector[trial.bend] = 2e-2*rng.standard_normal(len(trial.bend))
t = 1e-4
plus, minus = trial.evaluate(q+t*d, e0), trial.evaluate(q-t*d, e0)
middle = trial.evaluate(q, e0)
assert abs((plus[0]-minus[0])/(2*t)/(middle[1] @ d)-1) < 1e-5
difference = (plus[1]-minus[1])/(2*t)-middle[2] @ d
assert np.linalg.norm(difference) < 1e-5*np.linalg.norm(middle[2] @ d)

# Edge relaxation in the full plane-stress film
ratio20, side20 = film_2d(20.0, 160)
ratio40, _ = film_2d(40.0, 320)
assert abs(side20) < 1e-3 and abs(ratio20-1) < b/20
assert abs((ratio20-1)/(ratio40-1)-2) < 0.1

print(f"E[100], E[110], M_b (GPa): {E/1e6:.2f}, {E110/1e6:.2f}, "
      f"{M_b/1e6:.2f}")
print(f"Poisson ratio [100]: {nu:.4f}")
print(f"density (kg/m^3): {density*1000:.0f}")
print(f"h, width (um): {h:.2f}, {b:.2f}; e0: {e0:.2e}")
print(f"wafer stress (MPa): {-M_b*e0/1000:.2f}")
print(f"released straight stress [100] (MPa): {-E*e0/1000:.2f}")
print(f"stress ratio released/wafer [100], [110]: {E/M_b:.4f}, "
      f"{E110/M_b:.4f}")
print(f"2D film force / (-E A e0), L=20 um: {ratio20:.5f}")
print(f"2D film force / (-E A e0), L=40 um: {ratio40:.5f}")

L_true = pi*h/np.sqrt(3*e0)
L_frozen = L_true*np.sqrt(E/M_b)
for length, force in ((L_true, -EA*e0), (L_frozen, -M_b*area*e0)):
    beam = Beam(length)
    loaded, bare = beam.frozen(force)[0], beam.frozen(0.0)[0]
    assert abs(loaded/bare)**2 < 1e-4
print(f"critical length true, frozen (um): {L_true:.3f}, {L_frozen:.3f}")

saved = {}
for length in (12.0, 20.0, 32.0):
    beam = Beam(length)
    ratio = e0/critical_strain(length)
    f, q, forces, steps, H = beam.released(e0)
    frozen = beam.frozen(-M_b*area*e0)
    straight = beam.frozen(-EA*e0)
    rise = np.max(abs(q[1::3]))
    formula_rise = 2*length/pi*np.sqrt(max(0, e0-critical_strain(length)))
    assert abs(rise-formula_rise) < 1e-4*h
    expected_force = -EA*min(e0, critical_strain(length))
    assert np.max(abs(forces/expected_force-1)) < 1e-3
    roots = differential_roots(min(ratio, 1), formula_rise/h)
    exact = to_mhz(roots, length)
    assert np.max(abs(f[:2]/exact-1)) < 1e-3
    if length == 12:
        check = to_mhz(differential_roots(ratio*M_b/E)[0], length)
        assert abs(frozen[0]/check-1) < 1e-3 and frozen[0] < f[0]
    else:
        assert frozen[0] < 0 < f[0]
        timed = to_mhz(time_domain_frequency(length, formula_rise,
                                             roots[0]), length)
        assert abs(timed/f[0]-1) < 5e-3
    saved[length] = (beam, f, q, H, rise)
    print(f"L={length:.0f} um: e_cr={critical_strain(length):.4e}, "
          f"e0/e_cr={ratio:.4f}")
    print(f"  frozen wafer stress f1 (MHz): {show(frozen[0])}")
    print(f"  straight, edges relaxed f1 (MHz): {show(straight[0])}")
    print(f"  fully relaxed f1, f2 (MHz): {f[0]:.4f}, {f[1]:.4f}")
    print(f"  differential equation f1, f2 (MHz): {exact[0]:.4f}, "
          f"{exact[1]:.4f}")
    print(f"  force (uN), rise (um), descent steps: "
          f"{forces.mean()/1000:.4f}, {rise:.4f}, {steps}")
    if length == 12:
        print(f"  frozen error in f1 (%): {100*(frozen[0]/f[0]-1):.2f}")
    else:
        print(f"  time-domain f1 (MHz): {timed:.4f}")

# Buckled branch: onset slope and independence of the antisymmetric mode
beam32, f32, q32, H32, rise32 = saved[32.0]
ec = critical_strain(32.0)
below = beam32.released(0.995*ec)[0][0]
above = beam32.released(1.005*ec)[0][0]
assert abs((above/below)**2-2) < 0.03
other = beam32.released(3e-4)[0]
assert abs(other[1]/f32[1]-1) < 1e-4 and other[0] < 0.9*f32[0]
print(f"onset ratio of f1^2, +0.5% / -0.5% strain: {(above/below)**2:.4f}")
print(f"L=32 um, e0=3e-4: f1, f2 (MHz): {other[0]:.4f}, {other[1]:.4f}")

# Cantilever: complete relaxation of the axial force
cantilever = Beam(12.0, free_end=True)
fc, qc, force_c, _, _ = cantilever.released(e0)
wave = brentq(lambda z: 1+np.cos(z)*np.cosh(z), 1.5, 2.2)
assert abs(fc[0]/to_mhz(wave**2, 12.0)-1) < 1e-4
assert abs(qc[-3]/(e0*12)-1) < 1e-9
assert np.max(abs(force_c)) < 1e-8*EA*e0
frozen_c = cantilever.frozen(-M_b*area*e0)[0]
assert frozen_c < 0
print(f"cantilever L=12 um relaxed f1 (MHz): {fc[0]:.4f}")
print(f"cantilever frozen f1 (MHz): {show(frozen_c)}")
print(f"cantilever tip extension (nm): {1000*qc[-3]:.3f}")

# Sizes of neglected effects, mainly for the sensitive 20 um bridge
f20 = saved[20.0][1][0]


def shift(length, misfit):
    return 100*(Beam(length).released(misfit)[0][0]/f20-1)


heating = 10.0
hot = e0+expansion*heating
print("neglected effects, L=20 um, change of f1 (%):")
print(f"  clamp zones, extra axial force only: {shift(20.0, e0*ratio20):.2f}")
print(f"  undercut {b/2:.1f} um at each end: {shift(20.0+b, e0):.2f}")
print(f"  bridge {heating:.0f} K above chip: {shift(20.0, hot):.2f}")
together = hot*ratio20/critical_strain(20.0+b)
print(f"  e0/e_cr with these three together: {together:.4f}")
shear = E/(5/6*C44)*critical_strain(20.0)
print(f"shear reduction of buckling force (%): {100*shear:.3f}")
air = pi/4*1.2e-3*b/(density*h)
print(f"air added mass / film mass, without viscosity (%): {100*air:.3f}")
free = beam32.free
with_axial = eigh(H32[np.ix_(free, free)], beam32.mass[np.ix_(free, free)],
                  eigvals_only=True, subset_by_index=[0, 0])[0]
axial_shift = np.sqrt(with_axial)/(2*pi)/f32[0]-1
assert abs(axial_shift) < 0.01
print(f"axial inertia, L=32 um, change of f1 (%): {100*axial_shift:.4f}")
print(f"largest slope, L=32 um: {pi*rise32/32:.4f}")
modal_mass = 3/8*density*area*20*1e-15
thermal = np.sqrt(constants.k*300/(modal_mass*(2*pi*f20*1e6)**2))
print(f"thermal rms midpoint, L=20 um, 300 K (nm): {thermal*1e9:.4f}")
print("tests ok")
```

It prints:

```
E[100], E[110], M_b (GPa): 61.05, 93.43, 94.90
Poisson ratio [100]: 0.3567
density (kg/m^3): 4800
h, width (um): 0.25, 1.00; e0: 4.00e-04
wafer stress (MPa): -37.96
released straight stress [100] (MPa): -24.42
stress ratio released/wafer [100], [110]: 0.6433, 0.9845
2D film force / (-E A e0), L=20 um: 1.00889
2D film force / (-E A e0), L=40 um: 1.00444
critical length true, frozen (um): 22.672, 18.185
L=12 um: e_cr=1.4279e-03, e0/e_cr=0.2801
  frozen wafer stress f1 (MHz): 4.8160
  straight, edges relaxed f1 (MHz): 5.4238
  fully relaxed f1, f2 (MHz): 5.4238, 16.3241
  differential equation f1, f2 (MHz): 5.4238, 16.3241
  force (uN), rise (um), descent steps: -6.1051, 0.0000, 0
  frozen error in f1 (%): -11.21
L=20 um: e_cr=5.1404e-04, e0/e_cr=0.7781
  frozen wafer stress f1 (MHz): i*1.0742
  straight, edges relaxed f1 (MHz): 1.0941
  fully relaxed f1, f2 (MHz): 1.0941, 4.9945
  differential equation f1, f2 (MHz): 1.0941, 4.9945
  force (uN), rise (um), descent steps: -6.1051, 0.0000, 0
  time-domain f1 (MHz): 1.0944
L=32 um: e_cr=2.0080e-04, e0/e_cr=1.9921
  frozen wafer stress f1 (MHz): i*1.8139
  straight, edges relaxed f1 (MHz): i*0.9373
  fully relaxed f1, f2 (MHz): 1.2240, 1.7747
  differential equation f1, f2 (MHz): 1.2240, 1.7747
  force (uN), rise (um), descent steps: -3.0647, 0.2875, 4
  time-domain f1 (MHz): 1.2261
onset ratio of f1^2, +0.5% / -0.5% strain: 1.9989
L=32 um, e0=3e-4: f1, f2 (MHz): 0.8852, 1.7747
cantilever L=12 um relaxed f1 (MHz): 1.0002
cantilever frozen f1 (MHz): i*4.5465
cantilever tip extension (nm): 4.800
neglected effects, L=20 um, change of f1 (%):
  clamp zones, extra axial force only: -1.56
  undercut 0.5 um at each end: -27.29
  bridge 10 K above chip: -22.61
  e0/e_cr with these three together: 0.9651
shear reduction of buckling force (%): 0.082
air added mass / film mass, without viscosity (%): 0.079
axial inertia, L=32 um, change of f1 (%): -0.0008
largest slope, L=32 um: 0.0282
thermal rms midpoint, L=20 um, 300 K (nm): 0.0987
tests ok
```
